**Step permeability in a uniform step train: numerical tests**

For equally spaced steps with the same attachment coefficient $k$ on both sides, the quasi-static velocity is $V=2\Omega Tk\Delta/(T+k)$, independent of the permeability $p$. Here $T=(D/\lambda)\tanh(L/2\lambda)$, $\lambda=\sqrt{D\tau}$ and $\Delta=F\tau-c_{\rm eq}$; $D$ is the diffusion coefficient, $\tau$ the adatom lifetime, $F$ the flux, $L$ the terrace width, $c_{\rm eq}$ the equilibrium density and $\Omega$ the area per atom. The program solves the particle balance by finite volumes, without assuming a symmetric density, and asserts that velocity, profile and densities at the step agree for three values of $p$. It also asserts the formula for unequal attachment, the limit without desorption, the formula for alternating terraces and the elimination of a step-edge population. Further assertions cover the first-order effect of $p$ in a train of period three, and the second-order effect under drift. In the output the symmetric velocity is 27.86 nm/s for every $p$, while with unequal attachment it rises by 2.9% between $p=0$ and $10^7$ nm/s. The remaining lines size the effects of unequal terraces, step motion, electromigration, island nucleation and temperature for illustrative parameters loosely based on Si(111). The equilibrium density used, 0.026 monolayer, is low: coverages reported for Si(111) at high temperature are about ten times larger, which would make the density jump caused by step motion correspondingly more important. Those for step motion and electromigration hold the steps equally spaced; whether the spacing stays equal under drift is not tested.

## Check in Python

```python
# Result under test: in a uniform train of steps with equal attachment
# coefficients k on both sides, the quasi-static step velocity is
#   V = 2*Omega*T*k*Delta/(T + k),  independent of the permeability p,
# because the adatom densities on the two sides of a step are equal.
# T = (D/lam)*tanh(L/(2*lam)), lam = sqrt(D*tau), Delta = F*tau - c_eq.
# D: diffusion coefficient, tau: lifetime before desorption, F: flux,
# L: terrace width, c_eq: equilibrium density, Omega: area per atom.
# "front" is the lower-terrace side of a step, "back" the upper side.
# Units: nm, s, eV, K. Material parameters are illustrative,
# loosely based on Si(111); CEQ is low for that surface.
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as e_charge

KB = k_joule / e_charge
TEMP = 1400.0
LATTICE = 0.543
OMEGA = np.sqrt(3) * LATTICE**2 / 8
HEIGHT = LATTICE / np.sqrt(3)
D = 5.0e8
TAU = 0.2
CEQ = 0.2
FLUX = 1.1
L = 5000.0
K = 1.0e5
KP, KM = 1.8e5, 0.2e5
LAM = np.sqrt(D * TAU)
DELTA = FLUX * TAU - CEQ


def solve_train(widths, kp, km, p, u=0.0, flux=FLUX, tau=TAU, n=401):
    """Finite-volume balance on a periodic ring of terraces.

    Unknown: density minus c_eq. u is a drift velocity relative to steps.
    Step i lies between terrace i-1 (back) and terrace i (front).
    Returns step velocities, front and back excess densities, profile.
    """
    m = len(widths)
    mat = np.zeros((m * n, m * n))
    rhs = np.zeros(m * n)
    fronts, backs = [], []
    for i, width in enumerate(widths):
        h = width / (n - 1)
        for j in range(n):
            r = i * n + j
            vol = h if 0 < j < n - 1 else h / 2
            mat[r, r] += vol / tau
            rhs[r] += vol * (flux - CEQ / tau)
            if j < n - 1:
                left, right = D / h + u / 2, -D / h + u / 2
                mat[r, r] += left
                mat[r, r + 1] += right
                rhs[r] -= u * CEQ
                mat[r + 1, r] -= left
                mat[r + 1, r + 1] -= right
                rhs[r + 1] += u * CEQ
        f, b = i * n, ((i - 1) % m) * n + n - 1
        mat[f, f] += kp + p
        mat[f, b] -= p
        mat[b, b] += km + p
        mat[b, f] -= p
        fronts.append(f)
        backs.append(b)
    w = np.linalg.solve(mat, rhs)
    return OMEGA * (kp * w[fronts] + km * w[backs]), w[fronts], w[backs], w


def t_coef(width):
    return D / LAM * np.tanh(width / (2 * LAM))


def c_coef(width):
    return D / LAM / np.tanh(width / (2 * LAM))


def formula(width, kp, km, p, delta=DELTA):
    """Velocity, front excess and back excess of a uniform train."""
    mean, half = (kp + km) / 2, (kp - km) / 2
    t, stiff = t_coef(width), c_coef(width) + mean + 2 * p
    keff = mean - half**2 / stiff
    s = t * delta / (t + keff)
    d = -half * s / stiff
    return 2 * OMEGA * t * keff * delta / (t + keff), s + d, s - d


def close(x, y, rel):
    return abs(x - y) <= rel * max(abs(x), abs(y))


# Symmetric attachment: velocity, profile and side densities against p
p_list = [0.0, 1.0e5, 1.0e7]
v_sym = 2 * OMEGA * t_coef(L) * K * DELTA / (t_coef(L) + K)
sym = [solve_train([L], K, K, p) for p in p_list]
for v, front, back, w in sym:
    assert close(v[0], v_sym, 1e-6)
    assert close(v[0], sym[0][0][0], 1e-8)
    assert close(front[0], back[0], 1e-8)
    assert np.allclose(w, sym[0][3], rtol=1e-7, atol=0)

# Unequal attachment: growth and sublimation, two widths, several p
for width in (L, 3 * L):
    for flux in (FLUX, 0.0):
        speeds = []
        for p in p_list:
            v, front, back, _ = solve_train([width], KP, KM, p, flux=flux)
            ref = formula(width, KP, KM, p, flux * TAU - CEQ)
            assert close(v[0], ref[0], 3e-6)
            assert close(front[0], ref[1], 3e-6)
            assert close(back[0], ref[2], 3e-6)
            speeds.append(abs(v[0]))
        assert speeds[0] < speeds[1] < speeds[2]
asym = [formula(L, KP, KM, p) for p in p_list]

# Without desorption the velocity is fixed although the densities differ
for p in p_list[:2]:
    v, front, back, _ = solve_train([L], KP, KM, p, tau=np.inf)
    assert close(v[0], OMEGA * FLUX * L, 1e-8)
    assert abs(front[0] - back[0]) > 0.05 * abs(front[0] + back[0])

# Elimination of a population at the step edge
nf, nb, cap, a, b, rho = sp.symbols("nf nb cap a b rho", positive=True)
edge = sp.solve(sp.Eq(nf * (a - rho) + nb * (b - rho), cap * rho), rho)[0]
total = nf + nb + cap
perm = nf * nb / total
assert sp.simplify(nf*(a-edge) - nf*cap/total*a - perm*(a-b)) == 0
assert sp.simplify(nb*(b-edge) - nb*cap/total*b - perm*(b-a)) == 0


def edge_coefficients(exchange, capture):
    den = 2 * exchange + capture
    return exchange * capture / den, exchange**2 / den


NU, KAPPA = 3.0e5, 3.0e5
k_edge, p_edge = edge_coefficients(NU, KAPPA)
k_few, p_few = edge_coefficients(NU, KAPPA / 2)
assert close(k_edge, K, 1e-12) and close(p_edge, p_list[1], 1e-12)
v_few = solve_train([L], k_few, k_few, p_few)[0][0]
v_few_k_only = solve_train([L], k_few, k_few, p_edge)[0][0]
assert close(v_few, v_few_k_only, 1e-8) and v_few < 0.99 * v_sym


# Alternating terrace widths
def alternating(w1, w2, p):
    t1, t2 = t_coef(w1), t_coef(w2)
    top = 2 * t1 * t2 + (t1 + t2) * (K + 2 * p)
    bottom = t1 * t2 + (t1 + t2) * (K + p) + K**2 + 2 * K * p
    return OMEGA * K * DELTA * top / bottom


W1, W2 = 6000.0, 4000.0
for p in p_list:
    v = solve_train([W1, W2], K, K, p)[0]
    assert close(v[0], v[1], 1e-8)
    assert close(v[0], alternating(W1, W2, p), 1e-6)
pair = [alternating(W1, W2, p) for p in p_list]
assert pair[2] > pair[0] * 1.001


# Period-three train: first-order dependence of a single step on p
def single_step(dev, p):
    return solve_train([L - dev, L, L + dev], K, K, p, n=201)[0][1]


def single_shift(dev):
    return single_step(dev, p_list[2]) - single_step(dev, 0.0)


assert abs(single_shift(40.0) / single_shift(20.0) - 2) < 0.05
triple = [single_step(1000.0, p) for p in p_list]


# Drift: the velocity is even in u, its p-dependence starts at order u^2
def drift_shift(u):
    return (solve_train([L], K, K, p_list[2], u=u)[0][0]
            - solve_train([L], K, K, 0.0, u=u)[0][0])


v_right = solve_train([L], K, K, 0.0, u=2000.0)[0][0]
v_left = solve_train([L], K, K, 0.0, u=-2000.0)[0][0]
assert close(v_right, v_left, 1e-8)
assert abs(drift_shift(4000.0) / drift_shift(2000.0) - 4) < 0.05


def moving_train(p, drift=0.0):
    """Uniform train with step motion included self-consistently."""
    v = 0.0
    for _ in range(6):
        v_new, front, back, _w = solve_train([L], K, K, p, u=drift - v)
        v = v_new[0]
    return v, front[0] - back[0]


FIELD = 5.0e-7
ZEFF = 0.1
v_drift = D * ZEFF * FIELD / (KB * TEMP)
adv = [moving_train(p) for p in p_list]
mig = [moving_train(p, v_drift) for p in p_list]
for p, (v, jump), (vm, jump_m) in zip(p_list, adv, mig):
    stiff = c_coef(L) + K + 2 * p
    # neglected terms are of the order of the supersaturation, about 1 %
    assert close(jump, 2 * v * CEQ / stiff, 0.03)
    assert close(jump_m, -2 * (v_drift - vm) * CEQ / stiff, 0.03)

# Island nucleation in the middle of the terrace, circular islands
s_sym = formula(L, K, K, 0.0)[1]
w_mid = DELTA - (DELTA - s_sym) / np.cosh(L / (2 * LAM))
assert close(w_mid, sym[0][3][200], 1e-5)
BETA = 0.3
dmu = KB * TEMP * np.log(1 + w_mid / CEQ)
barrier = np.pi * BETA**2 * OMEGA / dmu
log_islands = (np.log(D * (CEQ + w_mid)**2 * L**2 * L / v_sym)
               - barrier / (KB * TEMP)) / np.log(10)
assert log_islands < -3

# Temperature sensitivity of the net flux F - c_eq/tau
E_SUB = 4.0
sens = CEQ / TAU * E_SUB / (KB * TEMP**2) / (FLUX - CEQ / TAU)

print(f"Temperature: {TEMP:.0f} K; kT = {KB*TEMP:.4f} eV")
print(f"Lattice constant: {LATTICE:.3f} nm; Omega = {OMEGA:.5f} nm^2")
print(f"Step height: {HEIGHT:.4f} nm; terrace width L = {L:.0f} nm")
print(f"Miscut angle: {np.degrees(np.arctan(HEIGHT/L)):.5f} degree")
print(f"D = {D:.2e} nm^2/s; tau = {TAU:.2f} s; lambda = {LAM:.0f} nm")
print(f"c_eq = {CEQ:.3f} nm^-2; F = {FLUX:.2f} nm^-2 s^-1")
print(f"Sublimation flux c_eq/tau = {CEQ/TAU:.2f} nm^-2 s^-1")
print(f"Delta = {DELTA:.4f} nm^-2; L/lambda = {L/LAM:.2f}")
print(f"T = {t_coef(L):.1f} nm/s; C = {c_coef(L):.1f} nm/s")
print(f"Symmetric attachment k = {K:.2e} nm/s")
print(f"Excess density at both sides = {s_sym:.6f} nm^-2")
print(f"V, closed formula, symmetric = {v_sym:.5f} nm/s")
for p, res in zip(p_list, sym):
    print(f"  numerical V, p = {p:.1e} nm/s: {res[0][0]:.5f} nm/s")
print(f"V = {v_sym*0.06:.4f} um/min")
print(f"Film growth rate = {v_sym*HEIGHT/L*60:.4f} nm/min")
print(f"V for instant capture at steps = {2*OMEGA*t_coef(L)*DELTA:.4f} nm/s")
print(f"V if no atom desorbed, Omega*F*L = {OMEGA*FLUX*L:.2f} nm/s")
gross = p_list[1] * (CEQ + s_sym)
print(f"One-way crossing flux, p = 1e5 nm/s: {gross:.1f} nm^-1 s^-1")
print(f"Net capture flux per side = {K*s_sym:.2f} nm^-1 s^-1")
print(f"Asymmetric case: k+ = {KP:.1e}, k- = {KM:.1e} nm/s")
for p, (v, fr, ba) in zip(p_list, asym):
    print(f"  p = {p:.1e} nm/s: V = {v:.4f} nm/s")
    print(f"    excess front {fr:.6f}, back {ba:.6f} nm^-2")
print(f"  V rise from p=0 to p=1e7 nm/s: {100*(asym[2][0]/asym[0][0]-1):.2f} %")
print(f"Edge exchange {NU:.1e} nm/s, kink capture {KAPPA:.1e} nm/s")
print(f"  give k = {k_edge:.2e} nm/s, p = {p_edge:.2e} nm/s")
print(f"Half the kink capture: k = {k_few:.2e}, p = {p_few:.2e} nm/s")
print(f"  V = {v_few:.4f} nm/s, change {100*(v_few/v_sym-1):.2f} %")
print(f"Alternating widths {W1:.0f} and {W2:.0f} nm, symmetric k:")
print("  V at p=0, 1e5, 1e7 nm/s: " + ", ".join(f"{v:.4f}" for v in pair)
      + " nm/s")
print("Widths 4000, 5000, 6000 nm; step between the first two:")
print("  V at p=0, 1e5, 1e7 nm/s: " + ", ".join(f"{v:.4f}" for v in triple)
      + " nm/s")
print(f"Advection number V*L/D = {v_sym*L/D:.2e} (no unit)")
print(f"Diffusion time L^2/D = {L**2/D:.3f} s; layer time L/V = {L/v_sym:.1f} s")
print(f"Density jump by advection, p=0: {adv[0][1]:.2e} nm^-2")
print(f"  relative V change, p=0 to 1e7 nm/s: {adv[2][0]/adv[0][0]-1:.1e}")
print(f"Field {FIELD*1e7:.1f} V/cm, effective charge {ZEFF:.2f} e")
print(f"  drift velocity = {v_drift:.1f} nm/s")
print(f"  density jump, p=0: {mig[0][1]:.2e} nm^-2")
print(f"  relative V change, p=0 to 1e7 nm/s: {mig[2][0]/mig[0][0]-1:.1e}")
print(f"Mid-terrace supersaturation = {100*w_mid/CEQ:.3f} %")
print(f"Step free energy {BETA:.2f} eV/nm: island barrier {barrier:.2f} eV")
print(f"  barrier/kT = {barrier/(KB*TEMP):.1f}")
print(f"  log10(islands per L^2 per layer time) = {log_islands:.1f}")
print(f"Sublimation energy {E_SUB:.1f} eV: net flux falls {100*sens:.1f} % per K")
print("PASS")
```

Output:

```
Temperature: 1400 K; kT = 0.1206 eV
Lattice constant: 0.543 nm; Omega = 0.06384 nm^2
Step height: 0.3135 nm; terrace width L = 5000 nm
Miscut angle: 0.00359 degree
D = 5.00e+08 nm^2/s; tau = 0.20 s; lambda = 10000 nm
c_eq = 0.200 nm^-2; F = 1.10 nm^-2 s^-1
Sublimation flux c_eq/tau = 1.00 nm^-2 s^-1
Delta = 0.0200 nm^-2; L/lambda = 0.50
T = 12245.9 nm/s; C = 204149.4 nm/s
Symmetric attachment k = 1.00e+05 nm/s
Excess density at both sides = 0.002182 nm^-2
V, closed formula, symmetric = 27.85810 nm/s
  numerical V, p = 0.0e+00 nm/s: 27.85811 nm/s
  numerical V, p = 1.0e+05 nm/s: 27.85811 nm/s
  numerical V, p = 1.0e+07 nm/s: 27.85811 nm/s
V = 1.6715 um/min
Film growth rate = 0.1048 nm/min
V for instant capture at steps = 31.2696 nm/s
V if no atom desorbed, Omega*F*L = 351.10 nm/s
One-way crossing flux, p = 1e5 nm/s: 20218.2 nm^-1 s^-1
Net capture flux per side = 218.20 nm^-1 s^-1
Asymmetric case: k+ = 1.8e+05, k- = 2.0e+04 nm/s
  p = 0.0e+00 nm/s: V = 27.0710 nm/s
    excess front 0.001979, back 0.003392 nm^-2
  p = 1.0e+05 nm/s: V = 27.4231 nm/s
    excess front 0.002070, back 0.002851 nm^-2
  p = 1.0e+07 nm/s: V = 27.8485 nm/s
    excess front 0.002180, back 0.002197 nm^-2
  V rise from p=0 to p=1e7 nm/s: 2.87 %
Edge exchange 3.0e+05 nm/s, kink capture 3.0e+05 nm/s
  give k = 1.00e+05 nm/s, p = 1.00e+05 nm/s
Half the kink capture: k = 6.00e+04, p = 1.20e+05 nm/s
  V = 25.9693 nm/s, change -6.78 %
Alternating widths 6000 and 4000 nm, symmetric k:
  V at p=0, 1e5, 1e7 nm/s: 27.7002, 27.7640, 27.7993 nm/s
Widths 4000, 5000, 6000 nm; step between the first two:
  V at p=0, 1e5, 1e7 nm/s: 25.3971, 26.2456, 26.8079 nm/s
Advection number V*L/D = 2.79e-04 (no unit)
Diffusion time L^2/D = 0.050 s; layer time L/V = 179.5 s
Density jump by advection, p=0: 3.71e-05 nm^-2
  relative V change, p=0 to 1e7 nm/s: -4.2e-08
Field 5.0 V/cm, effective charge 0.10 e
  drift velocity = 207.2 nm/s
  density jump, p=0: -2.39e-04 nm^-2
  relative V change, p=0 to 1e7 nm/s: -1.7e-06
Mid-terrace supersaturation = 1.362 %
Step free energy 0.30 eV/nm: island barrier 11.06 eV
  barrier/kT = 91.6
  log10(islands per L^2 per layer time) = -22.8
Sublimation energy 4.0 eV: net flux falls 23.7 % per K
PASS
```
